# Why a thicker high-permittivity gate insulator can worsen drain-induced barrier lowering: a program that tests the result

```python
"""Drain-induced barrier lowering at equal equivalent oxide thickness (EOT).

Result under test: in a double-gate film (half-thickness H, permittivity e_s)
with gate insulator (permittivity e, thickness t), a drain disturbance decays
under the gate as exp(-k*distance), where k is the lowest root of
    e*cot(k*t) = e_s*tan(k*H).
At fixed e/t, k falls as e rises, so barrier lowering grows at similar a.
For a gate several times longer than 1/k it is close to
    lowering = 2*a*exp(-k*L/2)*(sqrt(B*(B+V2)) - sqrt(B*(B+V1))).
L: gate length, B: long-channel barrier, V1 and V2: low and high drain voltage,
a: projection of the gate-edge potential on the first mode.
The independent road is a two-dimensional finite-difference Laplace solution
with source, drain, gate side walls and spacers. Lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.sparse import coo_matrix, diags
from scipy.sparse.linalg import spsolve

EPS_OX, EPS_SI, EPS_HK = 3.9, 11.7, 19.5
H, EOT, LENGTH = 3.0, 1.0, 20.0
B, V_LOW, V_HIGH = 0.45, 0.05, 0.70
CONTACT, SPACER_HEIGHT = 10.0, 8.0
FINE, COARSE = 0.125, 0.25
OXIDE = [(EOT, EPS_OX)]
HIGHK = [(EOT * EPS_HK / EPS_OX, EPS_HK)]


def drain_influence(layers, length=LENGTH, step=FINE, extended=True,
                    lateral=1.0, underlap=0.0):
    """Potential for unit drain voltage, source and gate grounded.

    extended: gate insulator also covers source and drain.
    lateral: factor on the lateral permittivity of all dielectrics.
    underlap: charge-free silicon beyond each gate edge.
    """
    t = sum(layer[0] for layer in layers)
    nx = int(round((length + 2 * CONTACT) / step)) + 1
    ny = int(round((H + t + SPACER_HEIGHT) / step)) + 1
    x = np.arange(nx) * step - CONTACT
    y = np.arange(ny) * step
    xc, yc = x[:-1] + step / 2, y[:-1] + step / 2
    eps = np.full((nx - 1, ny - 1), EPS_OX)
    columns = np.ones(nx - 1, bool) if extended else (xc > 0) & (xc < length)
    bottom = H
    for thickness, value in layers:
        rows = (yc > bottom) & (yc < bottom + thickness)
        eps[np.ix_(columns, rows)] = value
        bottom += thickness
    eps[:, yc < H] = EPS_SI
    eps_x = eps.copy()
    eps_x[:, yc > H] *= lateral
    px = np.pad(eps_x, ((0, 0), (1, 1)))
    py = np.pad(eps, ((1, 1), (0, 0)))
    link_x = 0.5 * (px[:, :-1] + px[:, 1:])
    link_y = 0.5 * (py[:-1, :] + py[1:, :])
    index = np.arange(nx * ny).reshape(nx, ny)
    first = np.concatenate([index[:-1, :].ravel(), index[:, :-1].ravel()])
    second = np.concatenate([index[1:, :].ravel(), index[:, 1:].ravel()])
    weight = np.concatenate([link_x.ravel(), link_y.ravel()])
    w = coo_matrix((weight, (first, second)), shape=(nx * ny, nx * ny)).tocsr()
    w = w + w.T
    operator = (diags(np.asarray(w.sum(axis=1)).ravel()) - w).tocsr()
    X, Y = np.meshgrid(x, y, indexing="ij")
    tiny = 1e-9
    drain = (X >= length + underlap - tiny) & (Y <= H + tiny)
    source = (X <= -underlap + tiny) & (Y <= H + tiny)
    gate = (X >= -tiny) & (X <= length + tiny) & (Y >= H + t - tiny)
    fixed = (drain | source | gate).ravel()
    free = ~fixed
    u = drain.ravel().astype(float)
    rows_free = operator[free]
    rhs = -(rows_free[:, fixed] @ u[fixed])
    u[free] = spsolve(rows_free[:, free].tocsc(), rhs,
                      permc_spec="MMD_AT_PLUS_A")
    return x, y, u.reshape(nx, ny)


def potential(line, voltage):
    return -B * (1 - line - line[::-1]) + voltage * line


def barrier(line, voltage):
    return -potential(line, voltage).min()


def lowering(line):
    """Barrier lowering in meV between the two drain voltages."""
    return 1e3 * (barrier(line, V_LOW) - barrier(line, V_HIGH))


def solve_lowering(layers, **options):
    return lowering(drain_influence(layers, **options)[2][:, 0])


def decay_rate(e, t):
    top = min(np.pi / t, np.pi / (2 * H)) * (1 - 1e-9)
    return brentq(lambda k: e / np.tan(k * t) - EPS_SI * np.tan(k * H),
                  1e-6, top)


def edge_amplitude(solution, e, t, length, linear=False):
    """Silicon and insulator parts of the first-mode amplitude."""
    x, y, u = solution
    k = decay_rate(e, t)
    edge = u[int(np.argmin(abs(x - length)))]
    n_h = int(np.argmin(abs(y - H)))
    n_t = int(np.argmin(abs(y - H - t)))
    ys, yi = y[:n_h + 1], y[n_h:n_t + 1]
    mode_s = np.cos(k * ys)
    mode_i = np.cos(k * H) * np.sin(k * (H + t - yi)) / np.sin(k * t)
    edge_i = (H + t - yi) / t if linear else edge[n_h:n_t + 1]
    norm = (EPS_SI * trapezoid(mode_s**2, ys) + e * trapezoid(mode_i**2, yi))
    part_s = EPS_SI * trapezoid(mode_s * edge[:n_h + 1], ys) / norm
    part_i = e * trapezoid(mode_i * edge_i, yi) / norm
    return part_s, part_i


def lowering_formula(k, a, length):
    difference = np.sqrt(B * (B + V_HIGH)) - np.sqrt(B * (B + V_LOW))
    return 2e3 * a * np.exp(-k * length / 2) * difference


# Decay rate, amplitude and gate-hold factor in a long gate.
measured_k = {}
for name, ((t, e),) in (("oxide", OXIDE), ("high-k", HIGHK)):
    solution = drain_influence([(t, e)], length=40.0, step=COARSE)
    x, y, u = solution
    k = decay_rate(e, t)
    at = lambda place: int(np.argmin(abs(x - place)))
    ratio = (u[at(14), 0] + u[at(26), 0]) / (2 * u[at(20), 0])
    measured_k[name] = np.arccosh(ratio) / 6.0
    assert abs(measured_k[name] / k - 1) < 0.01
    a = sum(edge_amplitude(solution, e, t, 40.0))
    predicted = a * np.sinh(k * 28) / np.sinh(k * 40)
    assert abs(u[at(28), 0] / predicted - 1) < 0.03
    j = int(np.argmin(abs(y - H)))
    f = u[at(20), j:j + 3]
    hold = t * (3 * f[0] - 4 * f[1] + f[2]) / (2 * COARSE) / f[0]
    assert abs(hold / (k * t / np.tan(k * t)) - 1) < 0.03
    # Expansion to first order in the lateral flux of the insulator.
    k_short = brentq(lambda q: e / t - e * t * q * q / 3
                     - EPS_SI * q * np.tan(q * H), 1e-6, 0.999 * np.pi / 2 / H)
    assert abs(k_short / k - 1) < 0.03

scan_k = [decay_rate(EPS_OX * r, EOT * r) for r in np.linspace(0.5, 12, 60)]
assert np.all(np.diff(scan_k) < 0)

# Series of insulators at equal EOT, gate of the worked example.
print(f"film thickness {2*H:.1f} nm, gate length {LENGTH:.0f} nm, EOT {EOT:.1f} nm")
print(f"relative permittivity of silicon {EPS_SI:.1f}")
print(f"long-channel barrier {B:.2f} eV, drain {V_LOW:.2f} and {V_HIGH:.2f} V")
results = {}
for r in (1, 2, 3, 5):
    e, t = EPS_OX * r, EOT * r
    solution = drain_influence([(t, e)])
    k = decay_rate(e, t)
    parts = edge_amplitude(solution, e, t, LENGTH)
    a = sum(parts)
    value = lowering(solution[2][:, 0])
    formula = lowering_formula(k, a, LENGTH)
    assert abs(formula / value - 1) < 0.10
    a_linear = sum(edge_amplitude(solution, e, t, LENGTH, linear=True))
    assert abs(a_linear / a - 1) < 0.15
    results[r] = dict(solution=solution, k=k, a=a, value=value)
    print(f"permittivity {e:.1f}, thickness {t:.1f} nm:")
    print(f"  k {k:.4f} /nm, decay length 1/k {1/k:.2f} nm")
    print(f"  k*t {k*t:.3f}, gate-hold factor {k*t/np.tan(k*t):.3f}")
    print(f"  amplitude {a:.3f}, insulator share {100*parts[1]/a:.1f} %")
    print(f"  lowering {value:.1f} meV (2D), {formula:.1f} meV (formula)")
assert np.all(np.diff([results[r]["value"] for r in (1, 2, 3, 5)]) > 0)
ox, hk = results[1], results[5]
print(f"k from 2D decay: oxide {measured_k['oxide']:.4f}, "
      f"high-k {measured_k['high-k']:.4f} /nm")
print(f"lowering ratio high-k/oxide {hk['value']/ox['value']:.2f}")

coarse = {}
for name, layers, case in (("oxide", OXIDE, ox), ("high-k", HIGHK, hk)):
    coarse[name] = solve_lowering(layers, step=COARSE)
    assert abs(coarse[name] / case["value"] - 1) < 0.05
print(f"change on doubling grid step: oxide {100*(coarse['oxide']/ox['value']-1):.1f} %, "
      f"high-k {100*(coarse['high-k']/hk['value']-1):.1f} %")

# Interventions: remove lateral flux, cut the insulator, add an interlayer.
no_lateral = solve_lowering(HIGHK, lateral=0.0)
assert abs(no_lateral - ox["value"]) < 0.1 * (hk["value"] - ox["value"])
cut = solve_lowering(HIGHK, extended=False)
stack = solve_lowering([(0.5, EPS_OX), (2.5, EPS_HK)])
assert ox["value"] < cut < hk["value"]
assert ox["value"] < stack < hk["value"]
print(f"high-k, lateral permittivity removed: {no_lateral:.1f} meV")
print(f"high-k cut at gate edge, oxide-like spacer: {cut:.1f} meV")
print(f"0.5 nm oxide + 2.5 nm high-k: {stack:.1f} meV")

# Direction of the drain-induced flux at the silicon surface.
x, y, u = hk["solution"]
j = int(np.argmin(abs(y - H)))
outward = u[:, j] - u[:, j + 1]
top = int(np.argmin(potential(u[:, 0], V_HIGH)))
assert outward[top] > 0
inside = (x > 1e-9) & (x < LENGTH - 1e-9)
inward = x[inside & (outward < 0)]
reach = inward.max() if inward.size else 0.0
print(f"high-k barrier top at {x[top]:.1f} nm from source")
print(f"flux from insulator into silicon only up to {reach:.1f} nm from source")
assert reach < x[top]

# Dependence on gate length.
excess = []
for length in (15.0, 20.0, 30.0, 40.0):
    pair = [solve_lowering(layers, length=length, step=COARSE)
            for layers in (OXIDE, HIGHK)]
    excess.append(pair[1] - pair[0])
    print(f"gate {length:.0f} nm: oxide {pair[0]:.1f}, high-k {pair[1]:.1f} meV "
          f"(coarse grid)")
assert np.all(np.diff(excess) < 0)
equal_length = 2 / hk["k"] * (ox["k"] * LENGTH / 2 + np.log(hk["a"] / ox["a"]))
grid_length = round(equal_length / COARSE) * COARSE
restored = solve_lowering(HIGHK, length=grid_length, step=COARSE)
assert abs(restored / coarse["oxide"] - 1) < 0.10
print(f"high-k gate length for oxide's lowering: {equal_length:.1f} nm")
print(f"  2D check at {grid_length:.2f} nm: {restored:.1f} meV")

# Barriers, leakage and sizes of neglected effects.
q, hbar, m0 = const.e, const.hbar, const.m_e
kt = const.k * 300 / q
heights = [barrier(c["solution"][2][:, 0], V_HIGH) for c in (ox, hk)]
print(f"barrier at high drain voltage: oxide {1e3*heights[0]:.0f}, "
      f"high-k {1e3*heights[1]:.0f} meV")
gap = heights[0] - heights[1]
print(f"thermal leakage ratio: {np.exp(gap/kt):.1f} at 300 K, "
      f"{np.exp(gap/(kt*1.2)):.1f} at 360 K")

doping = 1e26
widths, tunnel, averaged = [], [], []
for case in (ox, hk):
    x, y, u = case["solution"]
    line = potential(u[:, 0], V_HIGH)
    i_l = int(np.argmin(abs(x - LENGTH)))
    field = (line[i_l] - line[i_l - 1]) / (FINE * 1e-9)
    widths.append(1e9 * EPS_SI * const.epsilon_0 * field / (q * doping))
    i_m = int(np.argmin(line))
    near = slice(i_m - 8, i_m + 9)
    curvature = 2 * np.polyfit(x[near] - x[i_m], line[near], 2)[0] * 1e18
    z = hbar * np.sqrt(q * curvature / (0.19 * m0)) / (2 * kt * q)
    assert 0 < z < np.pi
    tunnel.append(1e3 * kt * np.log(z / np.sin(z)))
    n_h = int(np.argmin(abs(y - H)))
    weights = np.cos(np.pi * y[:n_h + 1] / (2 * H))**2
    weights[0] *= 0.5
    averaged.append(lowering(u[:, :n_h + 1] @ (weights / weights.sum())))
print(f"mid-plane drain depletion at 1e20 cm^-3: oxide {widths[0]:.1f}, high-k {widths[1]:.1f} nm")
recessed = [solve_lowering(layers, step=COARSE, underlap=2.0)
            for layers in (OXIDE, HIGHK)]
assert recessed[1] > recessed[0]
print(f"lowering with 2 nm charge-free ends: {recessed[0]:.1f}, {recessed[1]:.1f} meV")
confinement = (hbar * np.pi / (2 * H * 1e-9))**2 / (2 * 0.916 * m0) / q
print(f"confinement energy, mass 0.916: {1e3*confinement:.1f} meV")
print(f"lowering averaged over lowest subband: {averaged[0]:.1f}, {averaged[1]:.1f} meV")
print(f"source-drain tunnelling as barrier shift: {tunnel[0]:.1f}, {tunnel[1]:.1f} meV")
states = 2 * (1.08 * m0 * kt * q / (2 * np.pi * hbar**2))**1.5
density = states * np.exp(-heights[1] / kt)
shift = q * density * (H * 1e-9)**2 / (2 * EPS_SI * const.epsilon_0)
print(f"silicon drop from local mobile charge at high-k barrier top, Fermi level at source band edge: {1e6*shift:.2g} uV")
for name, t, offset, mass in (("oxide", EOT, 3.1, 0.4),
                              ("high-k", HIGHK[0][0], 1.5, 0.17)):
    exponent = 2 * t * 1e-9 * np.sqrt(2 * mass * m0 * offset * q) / hbar
    edge_field = (B + V_HIGH) / (t * 1e-7) / 1e6
    print(f"{name}: offset {offset} eV, mass {mass}, zero-field gate WKB exponent {exponent:.1f}")
    print(f"  drain-gate field {edge_field:.1f} MV/cm")
print("ALL CHECKS PASSED")
```

Output:

```
film thickness 6.0 nm, gate length 20 nm, EOT 1.0 nm
relative permittivity of silicon 11.7
long-channel barrier 0.45 eV, drain 0.05 and 0.70 V
permittivity 3.9, thickness 1.0 nm:
  k 0.2839 /nm, decay length 1/k 3.52 nm
  k*t 0.284, gate-hold factor 0.973
  amplitude 1.125, insulator share 2.8 %
  lowering 32.0 meV (2D), 32.2 meV (formula)
permittivity 7.8, thickness 2.0 nm:
  k 0.2754 /nm, decay length 1/k 3.63 nm
  k*t 0.551, gate-hold factor 0.897
  amplitude 1.138, insulator share 10.3 %
  lowering 35.1 meV (2D), 35.5 meV (formula)
permittivity 11.7, thickness 3.0 nm:
  k 0.2618 /nm, decay length 1/k 3.82 nm
  k*t 0.785, gate-hold factor 0.785
  amplitude 1.144, insulator share 21.3 %
  lowering 40.3 meV (2D), 40.9 meV (formula)
permittivity 19.5, thickness 5.0 nm:
  k 0.2247 /nm, decay length 1/k 4.45 nm
  k*t 1.124, gate-hold factor 0.539
  amplitude 1.101, insulator share 45.5 %
  lowering 55.5 meV (2D), 57.0 meV (formula)
k from 2D decay: oxide 0.2838, high-k 0.2246 /nm
lowering ratio high-k/oxide 1.74
change on doubling grid step: oxide 0.2 %, high-k 0.2 %
high-k, lateral permittivity removed: 30.9 meV
high-k cut at gate edge, oxide-like spacer: 50.6 meV
0.5 nm oxide + 2.5 nm high-k: 35.8 meV
high-k barrier top at 7.9 nm from source
flux from insulator into silicon only up to 1.0 nm from source
gate 15 nm: oxide 63.3, high-k 91.9 meV (coarse grid)
gate 20 nm: oxide 32.0, high-k 55.6 meV (coarse grid)
gate 30 nm: oxide 7.8, high-k 18.5 meV (coarse grid)
gate 40 nm: oxide 1.9, high-k 6.0 meV (coarse grid)
high-k gate length for oxide's lowering: 25.1 nm
  2D check at 25.00 nm: 32.3 meV
barrier at high drain voltage: oxide 356, high-k 285 meV
thermal leakage ratio: 15.2 at 300 K, 9.7 at 360 K
mid-plane drain depletion at 1e20 cm^-3: oxide 1.5, high-k 1.3 nm
lowering with 2 nm charge-free ends: 19.3, 39.0 meV
confinement energy, mass 0.916: 11.4 meV
lowering averaged over lowest subband: 30.5, 53.9 meV
source-drain tunnelling as barrier shift: 5.1, 5.6 meV
silicon drop from local mobile charge at high-k barrier top, Fermi level at source band edge: 3.2 uV
oxide: offset 3.1 eV, mass 0.4, zero-field gate WKB exponent 11.4
  drain-gate field 11.5 MV/cm
high-k: offset 1.5 eV, mass 0.17, zero-field gate WKB exponent 25.9
  drain-gate field 2.3 MV/cm
ALL CHECKS PASSED
```
